# Decay of Step Ripples between Straight, Perfectly Absorbing Neighbours: a numerical check

```python
# Result under test: a step between straight, fixed, perfectly absorbing
# neighbours at distance L on each side relaxes a ripple of wave number q at
#     r(q) = 2 A q^3 coth(q L),   A = D c_eq Omega^2 stiffness / (kB T),
# cubic in q for q L >> 1 and quadratic for q L << 1.
# D: adatom diffusivity, c_eq: areal density, Omega: area per added unit.
# Lengths are in nm, energies in eV, times in s, temperature in K.
import numpy as np
from scipy import constants
from scipy.linalg import solve_banded, expm, circulant, eigvals
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import i0


def deviation(value, reference):
    """Relative difference between two independently obtained numbers."""
    return abs(value / reference - 1)


def curved_step_rate(q, width, amplitude, n=60):
    """Decay rate / A from linear finite elements on both curved terraces."""
    y = np.linspace(0, np.pi / q, n + 1)
    s = np.linspace(0, 1, n + 1) ** 2
    h = amplitude * np.cos(q * y)
    slope = -amplitude * q * np.sin(q * y)
    curvature = q**2 * h / (1 + slope**2) ** 1.5
    index = np.arange((n + 1) ** 2).reshape(n + 1, n + 1)
    p00, p10 = index[:-1, :-1].ravel(), index[1:, :-1].ravel()
    p01, p11 = index[:-1, 1:].ravel(), index[1:, 1:].ravel()
    triangles = np.vstack([np.column_stack([p00, p10, p11]),
                           np.column_stack([p00, p11, p01])])
    loss = 0.0
    for side in (1, -1):
        edge = side * h
        x = (edge[:, None] + (width - edge[:, None]) * s).ravel()
        yy = np.repeat(y, n + 1)
        xt, yt = x[triangles], yy[triangles]
        b = np.roll(yt, -1, axis=1) - np.roll(yt, -2, axis=1)
        c = np.roll(xt, -2, axis=1) - np.roll(xt, -1, axis=1)
        area = 0.5 * np.abs(b[:, 0] * c[:, 1] - b[:, 1] * c[:, 0])
        local = (b[:, :, None] * b[:, None, :] + c[:, :, None] * c[:, None, :])
        local = local / (4 * area[:, None, None])
        rows = np.repeat(triangles, 3, axis=1).ravel()
        cols = np.tile(triangles, (1, 3)).ravel()
        size = (n + 1) ** 2
        matrix = coo_matrix((local.ravel(), (rows, cols)),
                            shape=(size, size)).tocsr()
        field = np.zeros(size)
        field[index[:, 0]] = curvature
        free = index[:, 1:-1].ravel()
        load = -(matrix @ field)[free]
        field[free] = spsolve(matrix[free][:, free].tocsc(), load)
        boundary_flux = (matrix @ field)[index[:, 0]]
        loss += np.sum(boundary_flux * np.cos(q * y))
    return 2 * q / np.pi * loss / amplitude


def terrace_fluxes(kappa, width, kinetic_length, n=800):
    """Flux/D out of one edge and into the other for c'' = kappa^2 c."""
    dx = width / n
    diagonal = np.full(n + 1, 2 / dx + 2 * kappa**2 * dx / 3)
    diagonal[[0, -1]] = 1 / dx + kappa**2 * dx / 3 + 1 / kinetic_length
    off = np.full(n + 1, -1 / dx + kappa**2 * dx / 6)
    load = np.zeros(n + 1)
    load[0] = 1 / kinetic_length
    field = solve_banded((1, 1), np.array([off, diagonal, off]), load)
    return (1 - field[0]) / kinetic_length, field[-1] / kinetic_length


def attachment_response(q, width, d):
    C, S = np.cosh(q * width), np.sinh(q * width)
    return q * (C + q * d * S) / (S + 2 * q * d * C + (q * d) ** 2 * S)


def exponent(z):
    return 3 - 2 * z / np.sinh(2 * z)


def dynamic_rate(q, width, mobility, diffusivity, lifetime):
    """Rate with adatom time lag and desorption retained."""
    def mismatch(r):
        k = np.sqrt(q**2 + 1 / (diffusivity * lifetime) - r / diffusivity)
        return r - 2 * mobility * q**2 * k / np.tanh(k * width)
    upper = 2 * 2 * mobility * q**3 / np.tanh(q * width)
    return brentq(mismatch, 0, upper, xtol=1e-18)


# Rough assumed inputs for unit-cell steps in an oxide anneal
T = 1300.0
cell = 0.39
L = 100.0
stiffness = 0.5
D = 1e7
coverage = 1e-4
extra_barrier = 0.2
edge_coverage = 1e-3
repulsion = 0.1
desorption_energy = 3.0
attempt_rate = 1e13

kT = constants.k * T / constants.e
omega = cell**2
c_eq = coverage / omega
xi = omega * stiffness / kT
A = D * c_eq * omega**2 * stiffness / kT
d_attach = cell * np.exp(extra_barrier / kT)
edge_density = edge_coverage / cell
edge_length = edge_density / (2 * c_eq)   # equal edge and terrace diffusivity
lifetime = np.exp(desorption_energy / kT) / attempt_rate


def rate(q):
    return 2 * A * q**3 / np.tanh(q * L)


# Curved-step diffusion problem against the formula and both limits
fem = {}
for z in (0.1, 0.3, 1.0, 3.0, 6.0):
    q = z / L
    fem[z] = curved_step_rate(q, L, 1e-3 * min(L, 1 / q))
    assert deviation(A * fem[z], rate(q)) < 5e-3, "full decay rate"
assert deviation(fem[0.1], 2 * (0.1 / L) ** 2 / L) < 1e-2, "quadratic limit"
assert deviation(fem[6.0], 2 * (6.0 / L) ** 3) < 1e-2, "cubic limit"

# Local power of q from numerical terrace solutions
for z in (0.2, 1.0, 4.0):
    lo, hi = z * 0.99, z * 1.01
    f_lo = lo**2 * terrace_fluxes(lo, 1, 1e-6)[0]
    f_hi = hi**2 * terrace_fluxes(hi, 1, 1e-6)[0]
    numeric_power = np.log(f_hi / f_lo) / np.log(hi / lo)
    assert deviation(numeric_power, exponent(z)) < 1e-3, "local exponent"

# Chemical potential from varying an anisotropic step free energy
m = 200
dy = 2 * np.pi / m
shape = 0.01 * np.cos(dy * np.arange(m))


def step_energy(profile):
    dh = np.roll(profile, -1) - profile
    angle = np.arctan(dh / dy)
    return np.sum((1 + 0.02 * np.cos(4 * angle)) * np.hypot(dh, dy))


bump = np.zeros(m)
bump[10] = 1e-5
variation = (step_energy(shape + bump) - step_energy(shape - bump)) / 2e-5 / dy
model_stiffness = 1.02 - 16 * 0.02
assert deviation(variation, model_stiffness * shape[10]) < 1e-2, "potential"


# Equipartition from the full length of a thermally weighted ripple
def thermal_amplitude(wavelength):
    q = 2 * np.pi / wavelength
    return np.sqrt(2 * kT / (stiffness * q**2 * wavelength))


wave = 2000.0
amps = np.linspace(-8, 8, 1601) * thermal_amplitude(wave)
phase = 2 * np.pi * np.arange(200) / 200
slopes = amps[:, None] * 2 * np.pi / wave * np.sin(phase)
excess = wave * np.mean(np.sqrt(1 + slopes**2) - 1, axis=1)
weight = np.exp(-stiffness * excess / kT)
mean_square = np.sum(weight * amps**2) / np.sum(weight)
assert deviation(mean_square, thermal_amplitude(wave) ** 2) < 1e-2, "variance"

# Equilibrium autocorrelation of a hopping amplitude in a harmonic energy;
# its deterministic drift has unit decay rate.
grid = np.linspace(-6, 6, 121)
spacing = grid[1] - grid[0]
energy = grid**2 / 2
jump = np.exp(-np.diff(energy) / 2) / spacing**2
back = np.exp(np.diff(energy) / 2) / spacing**2
generator = np.diag(jump, 1) + np.diag(back, -1)
generator -= np.diag(generator.sum(axis=1))
prob = np.exp(-energy)
correlation = np.sum(prob * grid * (expm(generator) @ grid))
correlation /= np.sum(prob * grid**2)
assert deviation(correlation, np.exp(-1)) < 5e-3, "autocorrelation"

# Finite attachment at all steps
for z in (0.3, 2.0, 6.0):
    numeric_flux = terrace_fluxes(z / L, L, d_attach)[0]
    formula_flux = attachment_response(z / L, L, d_attach)
    assert deviation(numeric_flux, formula_flux) < 1e-3, "finite attachment"

# Free neighbours: ring of steps, only one initially bent
for z in (0.3, 1.5):
    out, through = terrace_fluxes(z, 1, 1e-6)
    column = np.zeros(41)
    column[0], column[1], column[-1] = -2 * out, through, through
    final = expm(circulant(column) / (2 * out))[0, 0]
    predicted = np.exp(-1) * i0(1 / np.cosh(z))
    assert deviation(final, predicted) < 1e-3, "free neighbours"

# Edge diffusion: discrete continuity law against the derived ratio
q = 2 * np.pi / 100
points = 400
dy_edge = 100 / points
ripple = np.cos(q * dy_edge * np.arange(points))


def second_derivative(f):
    return (np.roll(f, 1) - 2 * f + np.roll(f, -1)) / dy_edge**2


mu = -omega * stiffness * second_derivative(ripple)
edge_velocity = omega * D * edge_density / kT * second_derivative(mu)
terrace_rate = 2 * A * q**2 * terrace_fluxes(q, L, 1e-6)[0]
edge_ratio = -edge_velocity[0] / terrace_rate
assert deviation(edge_ratio, edge_length * q * np.tanh(q * L)) < 1e-3, "edge"


# Restoring constant of two inverse-square step repulsions
def pair_energy(shift):
    return repulsion / (L + shift) ** 2 + repulsion / (L - shift) ** 2


spring = 12 * repulsion / L**4
numeric_spring = pair_energy(1) - 2 * pair_energy(0) + pair_energy(-1)
assert deviation(numeric_spring, spring) < 2e-3, "repulsion constant"

# Time lag and desorption: coupled step-adatom eigenvalue, exaggerated density
n = 200
dx = 1 / n
for life in (1e12, 2.0):
    system = np.zeros((n, n))
    system[0, :3] = 0.3 * np.array([-3, 4, -1]) / (2 * dx)
    for j in range(1, n):
        system[j, j - 1] = 1 / dx**2
        system[j, j] = -2 / dx**2 - 1 - 1 / life
        if j + 1 < n:
            system[j, j + 1] = 1 / dx**2
    slowest = np.min(-eigvals(system).real)
    root = dynamic_rate(1, 1, 0.15, 1, life)
    assert deviation(slowest, root) < 1e-3, "time lag and desorption"

# Crossover measures
z_mid = brentq(lambda z: exponent(z) - 2.5, 0.1, 5)
z_quad = brentq(lambda z: z / np.tanh(z) - 1.1, 0.05, 3)
z_cubic = brentq(lambda z: 1 / np.tanh(z) - 1.1, 0.1, 5)

print("Rough assumed inputs, SrTiO3(001) anneal regime")
print(f"temperature {T:.0f} K; thermal energy {kT:.4f} eV")
print(f"cell edge and step height {cell:.2f} nm; Omega {omega:.4f} nm^2")
print(f"terrace width L {L:.0f} nm")
print(f"miscut angle {np.degrees(np.arctan(cell / L)):.3f} degree")
print(f"step stiffness {stiffness:.2f} eV/nm")
print(f"adatom diffusivity {D:.1e} nm^2/s")
print(f"adatom coverage {coverage:.1e}; c_eq {c_eq:.3e} nm^-2")
print(f"capillary length {xi:.4f} nm")
print(f"A {A:.2f} nm^3/s = {A * 1e-27:.3e} m^3/s")
print("Finite-element rate / formula, by qL")
for z, value in fem.items():
    print(f"qL {z:.1f}: ratio {A * value / rate(z / L):.5f}")
print(f"exponent 2.5: qL {z_mid:.4f}, wavelength/L {2*np.pi/z_mid:.3f}")
print(f"full rate 10% above quadratic law: qL {z_quad:.4f}, "
      f"wavelength/L {2*np.pi/z_quad:.3f}")
print(f"full rate 10% above cubic law: qL {z_cubic:.4f}, "
      f"wavelength/L {2*np.pi/z_cubic:.3f}")
print("wavelength nm | qL | rate 1/s | cubic 1/s | quadratic 1/s | exponent")
for wave in (100, 200, 500, 1000, 2000, 5000):
    q = 2 * np.pi / wave
    print(f"{wave:5d} | {q*L:.4f} | {rate(q):.4e} | {2*A*q**3:.4e} | "
          f"{2*A*q**2/L:.4e} | {exponent(q*L):.4f}")
print(f"decay time at 100 nm {1 / rate(2*np.pi/100):.3f} s")
long_time = 1 / rate(2 * np.pi / 2000)
print(f"decay time at 2000 nm {long_time:.1f} s = {long_time/3600:.3f} h")
print("Rough assumed inputs for neglected effects")
print(f"extra attachment barrier {extra_barrier:.1f} eV; "
      f"attachment length {d_attach:.3f} nm")
print(f"edge coverage {edge_coverage:.1e}; edge length {edge_length:.3f} nm")
print(f"repulsion coefficient {repulsion:.1f} eV nm")
print(f"desorption energy {desorption_energy:.1f} eV; "
      f"attempt rate {attempt_rate:.1e} 1/s")
print(f"adatom lifetime {lifetime:.4f} s; "
      f"desorption length {np.sqrt(D*lifetime):.1f} nm")
print(f"small-displacement repulsion equals stiffness term at wavelength "
      f"{2*np.pi*np.sqrt(stiffness/spring):.0f} nm")
for wave in (100, 2000):
    q = 2 * np.pi / wave
    amp = thermal_amplitude(wave)
    attach = attachment_response(q, L, d_attach) * np.tanh(q * L) / q - 1
    bent = curved_step_rate(q, L, amp) / curved_step_rate(q, L, amp * 1e-3) - 1
    lag = dynamic_rate(q, L, A, D, np.inf)
    desorb = dynamic_rate(q, L, A, D, lifetime) / lag - 1
    print(f"Neglected effects at {wave} nm, relative change in percent")
    print(f"thermal amplitude (segment = wavelength) {amp:.3f} nm; "
          f"mu/kT {xi*q**2*amp:.2e}")
    print(f"finite attachment, rate {100*attach:.2f} %")
    print(f"edge diffusion, rate {100*edge_length*q*np.tanh(q*L):.2f} %")
    print(f"step repulsion (small displacements), rate {100*spring/(stiffness*q**2):.4f} %")
    print(f"curved geometry, rate {100*bent:.3f} %")
    print(f"diffusion lag, rate {100*(lag/rate(q)-1):.2e} %; "
          f"desorption, rate {100*desorb:.3f} %")
    print(f"free neighbours, amplitude at t=1/r "
          f"{100*(i0(1/np.cosh(q*L))-1):.4f} %")
print("OK")
```

It prints:

```
Rough assumed inputs, SrTiO3(001) anneal regime
temperature 1300 K; thermal energy 0.1120 eV
cell edge and step height 0.39 nm; Omega 0.1521 nm^2
terrace width L 100 nm
miscut angle 0.223 degree
step stiffness 0.50 eV/nm
adatom diffusivity 1.0e+07 nm^2/s
adatom coverage 1.0e-04; c_eq 6.575e-04 nm^-2
capillary length 0.6789 nm
A 678.86 nm^3/s = 6.789e-25 m^3/s
Finite-element rate / formula, by qL
qL 0.1: ratio 1.00000
qL 0.3: ratio 1.00000
qL 1.0: ratio 1.00001
qL 3.0: ratio 1.00010
qL 6.0: ratio 1.00030
exponent 2.5: qL 1.0887, wavelength/L 5.771
full rate 10% above quadratic law: qL 0.5532, wavelength/L 11.357
full rate 10% above cubic law: qL 1.5223, wavelength/L 4.128
wavelength nm | qL | rate 1/s | cubic 1/s | quadratic 1/s | exponent
  100 | 6.2832 | 3.3679e-01 | 3.3678e-01 | 5.3601e-02 | 2.9999
  200 | 3.1416 | 4.2256e-02 | 4.2098e-02 | 1.3400e-02 | 2.9765
  500 | 1.2566 | 3.1692e-03 | 2.6943e-03 | 2.1440e-03 | 2.5901
 1000 | 0.6283 | 6.0476e-04 | 3.3678e-04 | 5.3601e-04 | 2.2216
 2000 | 0.3142 | 1.3838e-04 | 4.2098e-05 | 1.3400e-04 | 2.0629
 5000 | 0.1257 | 2.1553e-05 | 2.6943e-06 | 2.1440e-05 | 2.0105
decay time at 100 nm 2.969 s
decay time at 2000 nm 7226.4 s = 2.007 h
Rough assumed inputs for neglected effects
extra attachment barrier 0.2 eV; attachment length 2.325 nm
edge coverage 1.0e-03; edge length 1.950 nm
repulsion coefficient 0.1 eV nm
desorption energy 3.0 eV; attempt rate 1.0e+13 1/s
adatom lifetime 0.0427 s; desorption length 653.3 nm
small-displacement repulsion equals stiffness term at wavelength 40558 nm
Neglected effects at 100 nm, relative change in percent
thermal amplitude (segment = wavelength) 1.065 nm; mu/kT 2.86e-03
finite attachment, rate -12.75 %
edge diffusion, rate 12.25 %
step repulsion (small displacements), rate 0.0006 %
curved geometry, rate -0.243 %
diffusion lag, rate -4.27e-04 %; desorption, rate 0.030 %
free neighbours, amplitude at t=1/r 0.0003 %
Neglected effects at 2000 nm, relative change in percent
thermal amplitude (segment = wavelength) 4.765 nm; mu/kT 3.19e-05
finite attachment, rate -4.37 %
edge diffusion, rate 0.19 %
step repulsion (small displacements), rate 0.2432 %
curved geometry, rate 0.158 %
diffusion lag, rate -4.41e-06 %; desorption, rate 0.745 %
free neighbours, amplitude at t=1/r 24.0059 %
OK
```
